# Choosing a natural-orbital threshold for direct RPA correlation energies: a numerical check

```python
"""Natural-orbital truncation of direct RPA with a direct second-order correction.

Result under test (closed shell, real orbitals, Hartree atomic units):
  E_est = E_RPA[P] + E2[all] - E2[P],   error e = E_est - E_RPA[all]
  P: virtual natural orbitals with occupation >= tau, Fock block rediagonalized.
  loss2 = E2[P]-E2[all] >= 0, lossR = E_RPA[P]-E_RPA[all] >= 0,
  loss2 <= 2*max(gap)*discarded occupation.
  If the Fock matrix does not couple kept and discarded orbitals:
  -(1-1/eps_max)*loss2 <= e <= 0, eps_max = top static dielectric eigenvalue.
Symbols: K = (ia|jb), gaps = e_a - e_i, t = -K/(gap+gap'),
  E2 = -2 sum K^2/(gap+gap'), density D_ab = 4 sum t_iajc t_ibjc.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, solve_sylvester
from pyscf import gto, dft, ao2mo


def amplitudes(gaps, K):
    return -K / (gaps[:, None] + gaps[None, :])


def second_order(gaps, K):
    return 2.0 * np.sum(K * amplitudes(gaps, K))


def third_order(gaps, K):
    t = amplitudes(gaps, K)
    return 8.0 * np.sum(K * (t @ t))


def rpa(gaps, K):
    root = np.sqrt(gaps)
    M = np.diag(gaps**2) + 4.0 * root[:, None] * K * root[None, :]
    frequencies = np.sqrt(np.linalg.eigvalsh(M))
    return 0.5 * (frequencies.sum() - gaps.sum() - 2.0 * np.trace(K))


# Reference calculation
bond, angle = 1.81, 104.5
half = np.radians(angle / 2)
x, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (x, 0, z)], ["H", (-x, 0, z)]],
            unit="Bohr", basis="cc-pvtz", verbose=0)
mf = dft.RKS(mol)
mf.xc = "PBE"
mf.conv_tol = 1e-10
mf.chkfile = None
mf.kernel()
assert mf.converged
n_core, n_docc = 1, mol.nelectron // 2
Co, Cv = mf.mo_coeff[:, n_core:n_docc], mf.mo_coeff[:, n_docc:]
e_occ, e_vir = mf.mo_energy[n_core:n_docc], mf.mo_energy[n_docc:]
no, nv = len(e_occ), len(e_vir)
eri = mol.intor("int2e", aosym="s8")
K_full = ao2mo.general(eri, (Co, Cv, Co, Cv), compact=False)
K_full = np.asarray(K_full).reshape(no * nv, no * nv)
K_full = 0.5 * (K_full + K_full.T)
w, V = eigh(K_full)
assert w.min() > -1e-9
factor = (V * np.sqrt(np.clip(w, 0, None))).reshape(no, nv, no * nv)
fock = np.diag(e_vir)


def recanonicalize(U, F=fock):
    """Gaps and integrals after diagonalizing F in the span of U."""
    e, W = eigh(U.T @ F @ U)
    L = ((U @ W).T @ factor).reshape(no * U.shape[1], -1)
    return (e[None, :] - e_occ[:, None]).ravel(), L @ L.T


gaps = (e_vir[None, :] - e_occ[:, None]).ravel()
assert gaps.min() > 0
E2, E3, ER = (f(gaps, K_full) for f in (second_order, third_order, rpa))

# Density from amplitudes, natural orbitals
t4 = amplitudes(gaps, K_full).reshape(no, nv, no * nv)
D = 4.0 * sum(t4[i] @ t4[i].T for i in range(no))
occ, NO = eigh(D)
occ, NO = occ[::-1], NO[:, ::-1]

# Test: density equals the derivative of E2 with respect to the Fock block
rng = np.random.default_rng(7)
pert = rng.normal(size=(nv, nv))
pert = pert + pert.T
pert /= np.linalg.norm(pert)
step = 1e-4
plus = second_order(*recanonicalize(np.eye(nv), fock + step * pert))
minus = second_order(*recanonicalize(np.eye(nv), fock - step * pert))
assert abs((plus - minus) / (2 * step) - np.sum(D * pert)) < 1e-7

# Test: frequency integrals give the same E_RPA, E2 and density
nodes, weights = np.polynomial.legendre.leggauss(48)
L_flat = factor.reshape(no * nv, -1)
ER_freq, E2_freq, D_freq = 0.0, 0.0, np.zeros((nv, nv))
for u, wt in zip(nodes, weights):
    omega, dw = (1 + u) / (1 - u), 2 * wt / (1 - u) ** 2
    Pi = 4 * L_flat.T @ ((gaps / (gaps**2 + omega**2))[:, None] * L_flat)
    p = np.clip(np.linalg.eigvalsh(Pi), 0, None)
    ER_freq += dw * np.sum(np.log1p(p) - p) / (2 * np.pi)
    E2_freq -= dw * np.sum(p**2) / (4 * np.pi)
    for i in range(no):
        g = e_vir - e_occ[i]
        q = g**2 + omega**2
        divided = (omega**2 - np.outer(g, g)) / np.outer(q, q)
        D_freq -= dw * 2 / np.pi * divided * (factor[i] @ Pi @ factor[i].T)
assert abs(ER_freq - ER) < 1e-7 and abs(E2_freq - E2) < 1e-7
assert np.max(np.abs(D_freq - D)) < 1e-7

# Test: third-order term from the odd part in the coupling strength
lam = 0.02
odd = (rpa(gaps, lam * K_full) - rpa(gaps, -lam * K_full)) / (2 * lam**3)
assert abs(odd / E3 - 1) < 1e-2  # remaining fifth-order term is O(lam^2)


def scan(orbitals):
    """E2, E3 and E_RPA for the first k orbitals, k = 0..nv."""
    rows = [(0.0, 0.0, 0.0)]
    for k in range(1, nv + 1):
        g, K = recanonicalize(orbitals[:, :k])
        rows.append((second_order(g, K), third_order(g, K), rpa(g, K)))
    return np.array(rows)


nat, can = scan(NO), scan(np.eye(nv))
full = np.array([E2, E3, ER])
assert np.allclose(nat[-1], full, atol=1e-9)
loss_nat, loss_can = nat - full, can - full
err_nat = loss_nat[:, 2] - loss_nat[:, 0]
err_can = loss_can[:, 2] - loss_can[:, 0]

# Test: both energies fall monotonically as natural orbitals are added
assert np.all(np.diff(nat[:, 0]) < 1e-10)
assert np.all(np.diff(nat[:, 2]) < 1e-10)

# Test: second-order loss is bounded by the discarded occupation
discarded = np.array([occ[k:].sum() for k in range(nv + 1)])
Lam = 2 * gaps.max()
assert np.all(loss_nat[:, 0] <= Lam * discarded + 1e-9)

# Test: screened bound for canonical truncation (no Fock coupling)
static = 4 * K_full / np.sqrt(np.outer(gaps, gaps))
eps_max = 1 + np.linalg.eigvalsh(static)[-1]
screen = 1 - 1 / eps_max
assert np.all(err_can <= 1e-9)
assert np.all(err_can >= -screen * loss_can[:, 0] - 1e-9)
nat_positive = int(np.sum(err_nat > 1e-9))
nat_outside = int(np.sum(err_nat < -screen * loss_nat[:, 0] - 1e-9))

# Test: rediagonalized E2 is the Hylleraas minimum with the coupled Fock block
k_ref = int(np.sum(occ >= 1e-4))
U = NO[:, :k_ref]
h = np.kron(np.eye(no), U.T @ fock @ U) - np.kron(np.diag(e_occ), np.eye(k_ref))
L_nat = (U.T @ factor).reshape(no * k_ref, -1)
K_nat = L_nat @ L_nat.T
t_min = solve_sylvester(h, h, -K_nat)
hylleraas = 4 * np.sum(t_min * K_nat) + 4 * np.trace(t_min @ h @ t_min)
assert abs(hylleraas - nat[k_ref, 0]) < 1e-8

# Effect of keeping only the Fock diagonal, with no orbital discarded
diag_f = np.diag(NO.T @ fock @ NO)
L_all = (NO.T @ factor).reshape(no * nv, -1)
gaps_diag = (diag_f[None, :] - e_occ[:, None]).ravel()
shift_diag = rpa(gaps_diag, L_all @ L_all.T) - ER

# Random models: one occupied, three virtual orbitals, two kept, Fock-coupled
n_models, model_positive, model_outside = 3000, 0, 0
for _ in range(n_models):
    R = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    g = np.exp(rng.uniform(-1.5, 1.5, 3))
    Y = rng.normal(size=(3, 3)) * np.exp(rng.uniform(-2, 1, 3))
    K = 0.3 * Y @ Y.T
    gp, W = eigh(R[:, :2].T @ np.diag(g) @ R[:, :2])
    C = R[:, :2] @ W
    Kp = C.T @ K @ C
    l2 = second_order(gp, Kp) - second_order(g, K)
    lr = rpa(gp, Kp) - rpa(g, K)
    tol = 1e-9 * (1 + abs(second_order(g, K)))
    assert l2 > -tol and lr > -tol
    top = np.linalg.eigvalsh(4 * K / np.sqrt(np.outer(g, g)))[-1]
    model_positive += int(lr - l2 > tol)
    model_outside += int(lr - l2 < -top / (1 + top) * l2 - tol)

# Worked example
print(f"O-H bond {bond:.2f} bohr, angle {angle:.1f} degrees")
print(f"Correlated occupied {no}, virtual {nv}, frozen core {n_core}")
print(f"Smallest gap {gaps.min():.4f} Ha, largest {gaps.max():.3f} Ha")
print(f"Full direct RPA correlation energy {ER:.6f} Ha")
print(f"Full direct second-order energy    {E2:.6f} Ha")
print(f"Full third-order ring energy       {E3:.6f} Ha")
print(f"Sum of virtual occupations {occ.sum():.5f}")
print(f"Largest occupation {occ[0]:.3e}, smallest {occ[-1]:.3e}")
print(f"eps_max {eps_max:.4f}, 1-1/eps_max {screen:.4f}")
print(f"Lambda = 2*max gap {Lam:.3f} Ha")
print(f"Fock diagonal only, all orbitals: RPA shift {1e3*shift_diag:.3f} mHa")
print("Natural orbitals; energies in mHa; N_Q = discarded occupation")
print("tau      kept  N_Q        loss2     lossRPA   error e   e third order")
taus = np.array([1e-2, 3e-3, 1e-3, 3e-4, 1e-4, 3e-5, 1e-5])
kept = np.array([int(np.sum(occ >= tau)) for tau in taus])
for tau, k in zip(taus, kept):
    a, b, c = 1e3 * loss_nat[k]
    print(f"{tau:.0e}  {k:4d}  {discarded[k]:.3e}  {a:8.4f}  {c:8.4f}"
          f"  {1e3*err_nat[k]:8.4f}  {b:8.4f}")
print("Same number of lowest canonical virtuals; energies in mHa")
print("kept  loss2     lossRPA   error e")
for k in kept:
    print(f"{k:4d}  {1e3*loss_can[k,0]:8.4f}  {1e3*loss_can[k,2]:8.4f}"
          f"  {1e3*err_can[k]:8.4f}")
print("Ratios for natural orbitals (dimensionless)")
print("tau      -e/loss2  loss2/(Lambda N_Q)  (kept/all)^3")
for tau, k in zip(taus, kept):
    if k < nv:
        print(f"{tau:.0e}  {-err_nat[k]/loss_nat[k,0]:8.4f}"
              f"  {loss_nat[k,0]/(Lam*discarded[k]):8.4f}  {(k/nv)**3:8.4f}")
use = (kept > 0) & (kept < nv) & (np.abs(err_nat[kept]) > 1e-9)
log_e = np.log(np.abs(err_nat[kept[use]]))
p_tau = np.polyfit(np.log(taus[use]), log_e, 1)[0]
p_occ = np.polyfit(np.log(discarded[kept[use]]), log_e, 1)[0]
print(f"Fitted exponent of |e| against tau {p_tau:.2f}, against N_Q {p_occ:.2f}")
print(f"Natural scan, {nv+1} sizes: e > 0 in {nat_positive},"
      f" below screened bound in {nat_outside}")
print(f"Random coupled models {n_models}: e > 0 in {model_positive},"
      f" below screened bound in {model_outside}")
hartree = constants.physical_constants["Hartree energy"][0]
to_kj = hartree * constants.N_A / 1e3
print(f"Estimate at tau 1e-4: {ER+err_nat[k_ref]:.6f} Ha")
print(f"Its error {1e3*err_nat[k_ref]:.4f} mHa = {to_kj*err_nat[k_ref]:.4f} kJ/mol")
print("ALL CHECKS PASSED")
```

Output:

```
O-H bond 1.81 bohr, angle 104.5 degrees
Correlated occupied 4, virtual 53, frozen core 1
Smallest gap 0.2578 Ha, largest 12.943 Ha
Full direct RPA correlation energy -0.403161 Ha
Full direct second-order energy    -0.585545 Ha
Full third-order ring energy       0.358968 Ha
Sum of virtual occupations 0.45890
Largest occupation 1.149e-01, smallest 1.481e-05
eps_max 3.2174, 1-1/eps_max 0.6892
Lambda = 2*max gap 25.885 Ha
Fock diagonal only, all orbitals: RPA shift -51.190 mHa
Natural orbitals; energies in mHa; N_Q = discarded occupation
tau      kept  N_Q        loss2     lossRPA   error e   e third order
1e-02     9  3.491e-02  145.4828  126.9482  -18.5346  -24.3613
3e-03    12  2.460e-02  117.1947  103.3582  -13.8365  -18.3211
1e-03    21  8.664e-03   52.4674   47.6791   -4.7884   -6.1737
3e-04    31  2.538e-03   15.4489   14.4579   -0.9909   -1.3936
1e-04    42  4.819e-04    3.1524    3.0135   -0.1389   -0.1887
3e-05    51  3.270e-05    0.2650    0.2558   -0.0092   -0.0126
1e-05    53  0.000e+00    0.0000    0.0000    0.0000   -0.0000
Same number of lowest canonical virtuals; energies in mHa
kept  loss2     lossRPA   error e
   9  371.9036  270.0259  -101.8778
  12  322.0385  239.7598  -82.2787
  21  180.5354  140.0047  -40.5307
  31  133.3667  105.9236  -27.4432
  42   68.0388   56.7102  -11.3286
  51    8.9615    7.3435   -1.6180
  53    0.0000   -0.0000   -0.0000
Ratios for natural orbitals (dimensionless)
tau      -e/loss2  loss2/(Lambda N_Q)  (kept/all)^3
1e-02    0.1274    0.1610    0.0049
3e-03    0.1181    0.1841    0.0116
1e-03    0.0913    0.2340    0.0622
3e-04    0.0641    0.2352    0.2001
1e-04    0.0441    0.2527    0.4976
3e-05    0.0346    0.3130    0.8910
Fitted exponent of |e| against tau 1.32, against N_Q 1.11
Natural scan, 54 sizes: e > 0 in 0, below screened bound in 0
Random coupled models 3000: e > 0 in 8, below screened bound in 148
Estimate at tau 1e-4: -0.403300 Ha
Its error -0.1389 mHa = -0.3646 kJ/mol
ALL CHECKS PASSED
```
